# Thermal Stress Gradient in a Film Grown on a Cooling Substrate: test program

```python
"""Thermal mismatch stress in a film grown while its substrate cools.

Result under test, for a film of thickness h on a thick substrate:
  stress(z) = M_f * d_alpha * (T1 - (T1 - T2)*z/h - T0)
  gradient  = -M_f * d_alpha * (T1 - T2)/h
  mean      = M_f * d_alpha * ((T1 + T2)/2 - T0)
z: height above the interface; M_f, M_s: biaxial moduli of film, substrate;
d_alpha: film minus substrate expansion coefficient; T1, T2: substrate
temperature at start and end of growth; T0: later uniform temperature.
Tension is positive. Internal units: micrometre, GPa, kelvin.

The independent road adds stress-free layers one by one to a plate that may
stretch and bend, and solves force and moment balance at every addition.
"""
import numpy as np

# Inputs: rough typical values for tantalum nitride on a silicon wafer
E_f, nu_f = 400.0, 0.25
M_s = 180.0
alpha_f, alpha_s = 6.5e-6, 3.3e-6
h, h_s = 1.0, 500.0
T1, T2, T0 = 700.0, 500.0, 300.0
rate_nm_min = 20.0
alpha_s_slope = 4.0e-9        # rough rise of silicon expansion, 1/K^2
growth_stress = -1.0          # rough compressive growth stress, GPa
T_melt = 3300.0               # rough melting temperature of the film, K
beam_length = 100.0           # released cantilever, micrometre

M_f = E_f / (1 - nu_f)
d_alpha = alpha_f - alpha_s
drop = T1 - T2
T_mid = (T1 + T2) / 2
n_layers = 400
u = (np.arange(n_layers) + 0.5) / n_layers    # relative height of layers
z_film = u * h


def constant_expansion(T):
    return alpha_s * (T - T0)


def varying_expansion(T):
    """Substrate thermal strain; alpha_s is its value midway T0 to T_mid."""
    T_ref = (T0 + T_mid) / 2
    return (alpha_s * (T - T0)
            + alpha_s_slope / 2 * ((T - T_ref)**2 - (T0 - T_ref)**2))


def grow(dep_T, T_end, thickness_s, sub_strain=constant_expansion):
    """Layer stresses and plate bending strain gradient at T_end."""
    n = len(dep_T)
    weight = M_f * h / n
    z = thickness_s / 2 + z_film              # origin at substrate midplane
    locked = np.zeros(n)                      # plate strain at deposition

    def balance(k, T):
        zk = z[:k]
        free = locked[:k] + alpha_f * (T - dep_T[:k])
        coupling = weight * zk.sum()
        matrix = np.array([
            [M_s * thickness_s + weight * k, coupling],
            [coupling, M_s * thickness_s**3 / 12 + weight * (zk**2).sum()]])
        load = np.array([
            M_s * thickness_s * sub_strain(T) + weight * free.sum(),
            weight * (zk * free).sum()])
        return np.linalg.solve(matrix, load)

    for k in range(n):
        stretch, bend = balance(k, dep_T[k])
        locked[k] = stretch + bend * z[k]
    stretch, bend = balance(n, T_end)
    elastic = stretch + bend * z - locked - alpha_f * (T_end - dep_T)
    return M_f * elastic, bend


def fitted_slope(values):
    return np.polyfit(z_film, values, 1)[0]


def zero_force_temperature(dep_T, thickness_s):
    """Mean stress is linear in the final temperature: find its zero."""
    a = grow(dep_T, T0, thickness_s)[0].mean()
    b = grow(dep_T, T2, thickness_s)[0].mean()
    return T0 + (T2 - T0) * a / (a - b)


def close(value, target, relative):
    return abs(value - target) <= relative * abs(target)


# Derived formulas
profile = M_f * d_alpha * (T1 - drop * u - T0)
bottom = M_f * d_alpha * (T1 - T0)
top = M_f * d_alpha * (T2 - T0)
mean = M_f * d_alpha * (T_mid - T0)
gradient = -M_f * d_alpha * drop / h
half_spread = M_f * d_alpha * drop / 2
curl = d_alpha * drop / h
stoney = 6 * mean * h / (M_s * h_s**2)

ramp = T1 - drop * u
uniform = np.full(n_layers, T_mid)
thick = 100 * h_s

# Thick-substrate limit: remaining compliance is a few parts in 10^4
s_thick, bend_thick = grow(ramp, T0, thick)
assert np.max(np.abs(s_thick - profile)) < 5e-4 * mean
assert close(s_thick.mean(), mean, 5e-4)
assert close(fitted_slope(s_thick), gradient, 5e-4)
s_uniform, bend_uniform = grow(uniform, T0, thick)
assert close(s_thick.mean(), s_uniform.mean(), 1e-4)
assert close(bend_thick, bend_uniform, 1e-4)
assert abs(fitted_slope(s_uniform)) < 1e-3 * abs(gradient)
assert close(-bend_thick, 6 * mean * h / (M_s * thick**2), 1e-3)

# End of growth: fresh surface unstressed, mean set by half the ramp
s_end = grow(ramp, T2, thick)[0]
assert close(s_end.mean(), half_spread, 1e-3)
assert abs(s_end[-1]) < 2 * half_spread / n_layers
assert close(fitted_slope(s_end), fitted_slope(s_thick), 5e-4)

# Reheating: force vanishes near T_mid but the stress does not
T_zero_thick = zero_force_temperature(ramp, thick)
assert abs(T_zero_thick - T_mid) < 0.05
s_mid = grow(ramp, T_mid, thick)[0]
face_mid = np.polyval(np.polyfit(z_film, s_mid, 1), [0.0, h])
assert close(face_mid[0], half_spread, 1e-3)
assert close(face_mid[1], -half_spread, 1e-3)

# Growth rate doubling linearly in time: the midpoint rule must fail
time_fraction = np.sqrt(1 + 3 * u) - 1
fast_ramp = T1 - drop * time_fraction
T_zero_fast = zero_force_temperature(fast_ramp, thick)
assert abs(T_zero_fast - (T1 - 5 * drop / 9)) < 0.05
assert abs(T_zero_fast - T_mid) > 5
steps = np.diff(grow(fast_ramp, T0, thick)[0])
gradient_ratio = steps[0] / steps[-1]
assert close(gradient_ratio, 2.0, 0.01)

# Leading finite-substrate corrections, tested on a tenfold wafer.
# Early layers relax most, so both the mean and the gradient shrink.
def compliance(thickness_s):
    return 4 * M_f * h / (M_s * thickness_s)


mean_factor = 1 - drop / (6 * (T_mid - T0))
s_ten = grow(ramp, T0, 10 * h_s)[0]
c_ten = compliance(10 * h_s)
assert close(1 - s_ten.mean() / mean, c_ten * mean_factor, 0.01)
assert close(1 - fitted_slope(s_ten) / gradient, c_ten / 2, 0.01)

# Actual wafer
s_wafer, bend_wafer = grow(ramp, T0, h_s)
T_zero_wafer = zero_force_temperature(ramp, h_s)
mean_loss = 1 - s_wafer.mean() / mean
gradient_loss = 1 - fitted_slope(s_wafer) / gradient

# Temperature-dependent substrate expansion
s_vary = grow(ramp, T0, thick, varying_expansion)[0]
mean_vary = mean - M_f * alpha_s_slope * drop**2 / 24
d_alpha_mid = d_alpha - alpha_s_slope * (T_mid - T0) / 2
gradient_vary = -M_f * d_alpha_mid * drop / h
assert close(s_vary.mean(), mean_vary, 5e-4)
assert close(fitted_slope(s_vary), gradient_vary, 5e-4)

# Release of a small or narrow piece, which can curve equally in both
# directions: least elastic energy over free stretching and bending
def release(stress):
    strain = stress / M_f
    fit = np.polyfit(z_film, strain, 1)
    return -fit[0], np.max(np.abs(strain - np.polyval(fit, z_film)))


curl_cold, residue = release(s_thick)
curl_warm, _ = release(s_end)
assert close(curl_cold, curl, 5e-4)
assert close(curl_warm, curl_cold, 5e-4)
assert residue < 1e-3 * mean / M_f
deflection = curl * beam_length**2 / 2

# Stored elastic energy per area; GPa*micrometre = 1000 J/m^2
energy = 1e3 * h / M_f * (mean**2 + (gradient * h)**2 / 12)
energy_sum = 1e3 * np.sum(s_thick**2 / M_f) * h / n_layers
assert close(energy_sum, energy, 1e-3)

growth_minutes = 1e3 * h / rate_nm_min
cooling_rate = drop / growth_minutes
rate_gradient = -M_f * d_alpha * cooling_rate / (rate_nm_min * 1e-3)
assert close(fitted_slope(s_thick), rate_gradient, 5e-4)


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (rough typical values, TaN film on Si wafer)")
show("Film Young modulus", E_f, "GPa", 0)
show("Film Poisson ratio", nu_f, "(no unit)", 2)
show("Film biaxial modulus", M_f, "GPa")
show("Wafer biaxial modulus", M_s, "GPa", 0)
show("Film expansion coefficient", alpha_f * 1e6, "ppm/K")
show("Wafer expansion coefficient", alpha_s * 1e6, "ppm/K")
show("Expansion difference", d_alpha * 1e6, "ppm/K")
show("Film thickness", h, "um")
show("Wafer thickness", h_s, "um", 0)
show("Start temperature T1", T1, "K", 0)
show("End temperature T2", T2, "K", 0)
show("Later temperature T0", T0, "K", 0)
show("Growth rate", rate_nm_min, "nm/min", 0)
show("Growth time", growth_minutes, "min", 0)
show("Cooling rate", cooling_rate, "K/min")
print("RESULTS, thick-substrate formulas")
show("Mean deposition temperature", T_mid, "K")
show("Stress at interface", bottom * 1e3, "MPa")
show("Stress at top surface", top * 1e3, "MPa")
show("Mean stress", mean * 1e3, "MPa")
show("Stress gradient", gradient * 1e3, "MPa/um")
show("Mean stress at end of growth", half_spread * 1e3, "MPa")
show("Wafer radius, Stoney", 1e-6 / stoney, "m", 2)
show("Released film radius, narrow piece", 1e-3 / curl, "mm", 3)
show("Cantilever length", beam_length, "um", 0)
show("Cantilever tip deflection to wafer", deflection, "um", 2)
print("LAYER-BY-LAYER CALCULATION")
show("Mean stress, 100x thicker wafer", s_thick.mean() * 1e3, "MPa", 2)
show("Gradient, 100x thicker wafer", fitted_slope(s_thick) * 1e3, "MPa/um", 2)
show("Zero-force temperature, same", T_zero_thick, "K", 2)
show("Interface stress at T_mid, same", face_mid[0] * 1e3, "MPa")
show("Top stress at T_mid, same", face_mid[1] * 1e3, "MPa")
show("Zero-force temperature, rate doubling", T_zero_fast, "K", 2)
show("Gradient ratio bottom/top, rate doubling", gradient_ratio, "(no unit)", 2)
print("NEGLECTED EFFECTS")
show("Mean stress, actual wafer", s_wafer.mean() * 1e3, "MPa")
show("Loss of mean by wafer compliance", 100 * mean_loss, "%", 2)
show("Loss of gradient by wafer compliance", 100 * gradient_loss, "%", 2)
show("Zero-force temperature, actual wafer", T_zero_wafer, "K", 2)
show("Wafer radius, layer by layer", -1e-6 / bend_wafer, "m", 2)
show("Assumed slope of Si expansion", alpha_s_slope * 1e9, "ppb/K^2")
show("Mean stress with this slope", mean_vary * 1e3, "MPa")
show("Expansion difference at T_mid", d_alpha_mid * 1e6, "ppm/K")
show("Gradient with this slope", gradient_vary * 1e3, "MPa/um")
show("Change of gradient", 100 * (gradient_vary / gradient - 1), "%")
show("Assumed uniform growth stress", growth_stress * 1e3, "MPa", 0)
show("Mean stress with growth stress", (mean + growth_stress) * 1e3, "MPa")
show("Stored elastic energy", energy, "J/m^2", 3)
show("Assumed film melting temperature", T_melt, "K", 0)
show("T1 / melting temperature", T1 / T_melt, "(no unit)", 2)
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values, TaN film on Si wafer)
Film Young modulus: 400 GPa
Film Poisson ratio: 0.25 (no unit)
Film biaxial modulus: 533.3 GPa
Wafer biaxial modulus: 180 GPa
Film expansion coefficient: 6.5 ppm/K
Wafer expansion coefficient: 3.3 ppm/K
Expansion difference: 3.2 ppm/K
Film thickness: 1.0 um
Wafer thickness: 500 um
Start temperature T1: 700 K
End temperature T2: 500 K
Later temperature T0: 300 K
Growth rate: 20 nm/min
Growth time: 50 min
Cooling rate: 4.0 K/min
RESULTS, thick-substrate formulas
Mean deposition temperature: 600.0 K
Stress at interface: 682.7 MPa
Stress at top surface: 341.3 MPa
Mean stress: 512.0 MPa
Stress gradient: -341.3 MPa/um
Mean stress at end of growth: 170.7 MPa
Wafer radius, Stoney: 14.65 m
Released film radius, narrow piece: 1.563 mm
Cantilever length: 100 um
Cantilever tip deflection to wafer: 3.20 um
LAYER-BY-LAYER CALCULATION
Mean stress, 100x thicker wafer: 511.89 MPa
Gradient, 100x thicker wafer: -341.29 MPa/um
Zero-force temperature, same: 600.01 K
Interface stress at T_mid, same: 170.7 MPa
Top stress at T_mid, same: -170.6 MPa
Zero-force temperature, rate doubling: 588.90 K
Gradient ratio bottom/top, rate doubling: 1.99 (no unit)
NEGLECTED EFFECTS
Mean stress, actual wafer: 501.4 MPa
Loss of mean by wafer compliance: 2.07 %
Loss of gradient by wafer compliance: 1.16 %
Zero-force temperature, actual wafer: 600.78 K
Wafer radius, layer by layer: 14.93 m
Assumed slope of Si expansion: 4.0 ppb/K^2
Mean stress with this slope: 508.4 MPa
Expansion difference at T_mid: 2.6 ppm/K
Gradient with this slope: -277.3 MPa/um
Change of gradient: -18.8 %
Assumed uniform growth stress: -1000 MPa
Mean stress with growth stress: -488.0 MPa
Stored elastic energy: 0.510 J/m^2
Assumed film melting temperature: 3300 K
T1 / melting temperature: 0.21 (no unit)
ALL CHECKS PASSED
```
